# Choosing how far to slow surface diffusion in kinetic Monte Carlo: verification in Python

```python
"""
Result under test: slowing reversible surface hops by a common factor leaves
the growth statistics of lattice kinetic Monte Carlo (KMC) unchanged up to an
error proportional to 1/R on a fixed lattice, R = hop rate / desorption rate.

Model: ring of M silicon dimers, two hydrogen sites on each.
  adsorption: SiH4 on two adjacent bare dimers -> one Si deposited + four H
  desorption: two H on the same side of adjacent dimers -> H2
  hops: along the row (same side) and across a dimer; pairing on a dimer
        lowers the energy by E_pair, so paired H hops along the row b times
        as often, b = exp(-E_pair/kT)
Rates inside the matrices are in units of the desorption rate k_des;
a = k_ads/k_des.  J = mean growth-count rate, V = its variance rate, F = V/J.
"""
import numpy as np
from scipy import constants as sc

# ---------- rough typical inputs for silane growth on Si(100) ----------
temperature, gas_temperature = 800.0, 300.0        # K
pressure_torr, sticking = 1.0e-3, 1.0e-4
E_des, E_row, E_cross, E_pair = 2.5, 1.7, 1.4, 0.25  # eV
nu_des, nu_hop = 1.0e15, 1.0e13                   # 1/s
lattice_nm = 0.543
kT = sc.k * temperature / sc.e
dimer_area = (lattice_nm * 1e-9) ** 2             # two surface atoms, m^2
layer_nm = lattice_nm / 4


def arrhenius(prefactor, barrier):
    return prefactor * np.exp(-barrier / kT)


def hits_per_dimer(mass_u):
    p = pressure_torr * sc.torr
    mass = mass_u * sc.atomic_mass
    return p * dimer_area / np.sqrt(2 * np.pi * mass * sc.k * gas_temperature)


k_des = arrhenius(nu_des, E_des)
k_row = arrhenius(nu_hop, E_row)
k_cross = arrhenius(nu_hop, E_cross)
k_ads = sticking * hits_per_dimer(28.086 + 4 * 1.008)
a, b = k_ads / k_des, np.exp(-E_pair / kT)
R_row, R_cross = k_row / k_des, k_cross / k_des


class Ring:
    """Unit-rate transition matrices of all even-hydrogen configurations."""

    def __init__(self, M, pair_factor):
        self.M = M
        self.states = [x for x in range(4 ** M) if bin(x).count("1") % 2 == 0]
        pos = {x: k for k, x in enumerate(self.states)}
        size = len(self.states)
        self.row, self.cross, self.des, self.ads = (
            np.zeros((size, size)) for _ in range(4))
        self.n = np.array([bin(x).count("1") for x in self.states])
        self.weight = np.ones(size)

        def site(dimer, side):
            return 1 << (2 * dimer + side)

        for k, x in enumerate(self.states):
            for i in range(M):
                j = (i + 1) % M
                both_i = site(i, 0) | site(i, 1)
                both_j = site(j, 0) | site(j, 1)
                if x & both_i == both_i:
                    self.weight[k] /= pair_factor
                elif x & both_i:
                    self.cross[k, pos[x ^ both_i]] += 1
                if not x & (both_i | both_j):
                    self.ads[k, pos[x | both_i | both_j]] += 1
                for side in (0, 1):
                    p, q = site(i, side), site(j, side)
                    if x & p and x & q:
                        self.des[k, pos[x ^ p ^ q]] += 1
                    elif x & (p | q):
                        source = i if x & p else j
                        paired = x & site(source, 1 - side)
                        rate = pair_factor if paired else 1.0
                        self.row[k, pos[x ^ p ^ q]] += rate

    def rates(self, row_rate, cross_rate, ads_ratio):
        return (row_rate * self.row + cross_rate * self.cross
                + self.des + ads_ratio * self.ads)


def generator(W):
    return W - np.diag(W.sum(axis=1))


def statistics(W, C):
    """J, V, stationary law pi, solution phi of L phi = J - c, and L - 1 pi."""
    L = generator(W)
    A = L.T.copy()
    A[-1] = 1.0
    rhs = np.zeros(len(L))
    rhs[-1] = 1.0
    pi = np.linalg.solve(A, rhs)
    c = C.sum(axis=1)
    J = pi @ c
    shifted = L - pi[None, :]
    phi = np.linalg.solve(shifted, J - c)
    V = J + 2 * (pi @ C) @ phi
    return J, V, pi, phi, shifted


def solve_ring(ring, row_rate, cross_rate, ads_ratio=a):
    W = ring.rates(row_rate, cross_rate, ads_ratio)
    return statistics(W, ads_ratio * ring.ads)


def averaging(ring):
    levels = np.unique(ring.n)
    E = (ring.n[:, None] == levels[None, :]).astype(float)
    P = (E * ring.weight[:, None]).T
    P /= P.sum(axis=1, keepdims=True)
    return P, E


def fast_limit(ring):
    P, E = averaging(ring)
    C = P @ (a * ring.ads) @ E
    return statistics(P @ ring.des @ E + C, C)[:2]


def first_corrections(ring, h=1e-3):
    """Coefficients of 1/R in J and V from elimination of the fast hops."""
    P, E = averaging(ring)
    D = generator(ring.row + ring.cross)
    proj = E @ P
    G = np.linalg.inv(proj - D) - proj
    slow = generator(ring.des + a * ring.ads)

    def shift(s):
        S = slow + np.expm1(s) * a * ring.ads
        A = P @ S @ E
        B = P @ S @ G @ S @ E
        val, vec = np.linalg.eig(A)
        r = vec[:, np.argmax(val.real)].real
        val, vec = np.linalg.eig(A.T)
        l = vec[:, np.argmax(val.real)].real
        return (l @ B @ r) / (l @ r)

    up, mid, down = shift(h), shift(0.0), shift(-h)
    return (up - down) / (2 * h), (up - 2 * mid + down) / h ** 2


def counting_limit(M):
    """Fast-hop limit from generating-polynomial coefficients, any M."""
    root = np.sqrt(b)
    Zsmall = np.array([1.0])
    for _ in range(M - 2):
        Zsmall = np.convolve(Zsmall, [1.0, 2 * root, 1.0])
    one = np.array([1.0, 2 * root, 1.0])
    Z = np.convolve(np.convolve(Zsmall, one), one)
    side = np.array([0.0, root, 1.0])
    pair = np.convolve(np.convolve(Zsmall, side), side)
    C = np.zeros((M + 1, M + 1))
    W = np.zeros_like(C)
    for k in range(M + 1):
        n = 2 * k
        if k + 2 <= M:
            C[k, k + 2] = a * M * Zsmall[n] / Z[n]
        if k > 0:
            W[k, k - 1] = 2 * M * pair[n] / Z[n]
    return statistics(W + C, C)[:2]


def run_kmc(M, R, duration, dimers, rng):
    """Null-event lattice KMC of many replicas; dimers has shape (replicas, M)."""
    rates, left, right, grows = [], [], [], []

    def add_event(rate, rule, growth=0):
        rates.append(rate)
        for u in range(4):
            for v in range(4):
                new = rule(u, v)
                left.append(new[0])
                right.append(new[1])
                grows.append(growth if new != (u, v) else 0)

    for s in (1, 2):
        def desorb(u, v, s=s):
            return (u ^ s, v ^ s) if u & v & s else (u, v)

        def hop_any(u, v, s=s):
            return (u ^ s, v ^ s) if (u ^ v) & s else (u, v)

        def hop_single(u, v, s=s):
            mover = u if u & s else v
            return (u ^ s, v ^ s) if (u ^ v) & s and mover == s else (u, v)

        add_event(1.0, desorb)
        add_event(R * b, hop_any)
        add_event(R * (1 - b), hop_single)
    add_event(R, lambda u, v: (3 - u, v) if u in (1, 2) else (u, v))
    add_event(a, lambda u, v: (3, 3) if u == v == 0 else (u, v), 1)
    null = len(rates)
    add_event(0.0, lambda u, v: (u, v))
    left, right, grows = map(np.array, (left, right, grows))
    total = sum(rates)
    edges = np.cumsum(rates[:null])[:-1] / total
    replicas = len(dimers)
    S = dimers.astype(np.int64).ravel()
    base = np.arange(replicas) * M
    count = np.zeros(replicas, dtype=np.int64)
    attempts = rng.poisson(total * M * duration, replicas)
    block = 500
    for start in range(0, attempts.max(), block):
        event = np.searchsorted(edges, rng.random((block, replicas)), "right")
        done = (start + np.arange(block))[:, None] >= attempts[None, :]
        event[done] = null
        event *= 16
        bond = rng.integers(0, M, (block, replicas))
        first = base + bond
        second = base + (bond + 1) % M
        for k in range(block):
            i, j = first[k], second[k]
            code = event[k] + 4 * S[i] + S[j]
            S[i] = left[code]
            S[j] = right[code]
            count += grows[code]
    return count, S.reshape(replicas, M)


rings = {M: Ring(M, b) for M in (3, 4, 5, 6)}
ring = rings[5]

# ---------- detailed balance of hops and hydrogen balance ----------
flow = ring.weight[:, None] * (ring.row + ring.cross)
assert np.allclose(flow, flow.T, rtol=1e-12)
J_true, V_true, pi_true, _, _ = solve_ring(ring, R_row, R_cross)
assert abs(4 * J_true - 2 * pi_true @ ring.des.sum(axis=1)) < 1e-8 * J_true

# ---------- variance formula against the tilted generator ----------
small = rings[4]
J4, V4 = solve_ring(small, 20.0, 20.0)[:2]
L4 = generator(small.rates(20.0, 20.0, a))
h = 1e-2
lam = [np.linalg.eigvals(L4 + np.expm1(s) * a * small.ads).real.max()
       for s in (-h, 0.0, h)]
assert abs((lam[2] - lam[0]) / (2 * h) / J4 - 1) < 1e-3
assert abs((lam[2] - 2 * lam[1] + lam[0]) / h ** 2 / V4 - 1) < 1e-3

# ---------- fast limit and its first corrections ----------
J0, V0 = fast_limit(ring)
assert np.allclose(counting_limit(5), (J0, V0), rtol=1e-9)
J1, V1 = first_corrections(ring)
Ja, Va = solve_ring(ring, 1e4, 1e4)[:2]
Jb, Vb = solve_ring(ring, 2e4, 2e4)[:2]
remainder_ratio = (Ja - J0 - J1 / 1e4) / (Jb - J0 - J1 / 2e4)
assert 3.5 < remainder_ratio < 4.5
# Richardson combination removes the next order from the measured slope
slope_V = 2 * (Vb - V0) * 2e4 - (Va - V0) * 1e4
assert abs(slope_V / V1 - 1) < 0.02

# ---------- large, perfectly mixed lattice ----------
z = (-np.sqrt(b) + np.sqrt(b + 4 * np.sqrt(a))) / 2
q = 1 + np.sqrt(a) + np.sqrt(b) * z
j_ideal = a / q ** 2
gap100 = counting_limit(100)[0] / 100 - j_ideal
gap200 = counting_limit(200)[0] / 200 - j_ideal
assert 1.8 < gap100 / gap200 < 2.2

# ---------- slowing only the unpaired row hops shifts the equilibrium ----------
J0_small = fast_limit(small)[0]
J_good = solve_ring(small, 1e6, 1e6)[0]
J_bad = solve_ring(Ring(4, 1.0), 1e6, 1e6)[0]
bias_good, bias_bad = abs(J_good / J0_small - 1), abs(J_bad / J0_small - 1)
assert bias_bad > 0.01 and bias_good < bias_bad / 10

# ---------- permitted slowing: J and F both within 2 percent ----------
F_true = V_true / J_true


def capped(R, which=ring):
    return solve_ring(which, min(R, R_row), min(R, R_cross))


grid = np.geomspace(1.0, R_cross, 41)
worst = []
for R in grid:
    J, V = capped(R)[:2]
    worst.append(max(abs(J / J_true - 1), abs(V / J / F_true - 1)))
bad = np.flatnonzero(np.array(worst) > 0.02)
R_ok = grid[bad[-1] + 1] if len(bad) else grid[0]
J_ok, V_ok, pi_ok = capped(R_ok)[:3]
events_true = pi_true @ ring.rates(R_row, R_cross, a).sum(axis=1) / J_true
W_ok = ring.rates(min(R_ok, R_row), min(R_ok, R_cross), a)
events_ok = pi_ok @ W_ok.sum(axis=1) / J_ok

# ---------- independent lattice KMC against the master equation ----------
rng = np.random.default_rng(12345)
R_kmc, duration, replicas = 20.0, 20.0, 6000
Jk, Vk, pik, phik, shifted = solve_ring(ring, R_kmc, R_kmc)
psi = np.linalg.solve(shifted, -phik)
# the decaying part of the variance is negligible after 20 desorption times
var_exact = Vk * duration - 2 * (pik @ (a * ring.ads)) @ psi
pik = np.clip(pik, 0, None)
start = rng.choice(ring.states, size=replicas, p=pik / pik.sum())
dimers = (start[:, None] >> (2 * np.arange(5))) & 3
count, _ = run_kmc(5, R_kmc, duration, dimers, rng)
mean_kmc, var_kmc = count.mean(), count.var(ddof=1)
assert abs(mean_kmc - Jk * duration) < 4.5 * np.sqrt(var_exact / replicas)
assert abs(var_kmc / var_exact - 1) < 5 * np.sqrt(2 / replicas)

# ---------- larger lattice at two hop speeds ----------
large = {}
for R in (20.0, 100.0):
    _, warm = run_kmc(20, R, 5.0, np.zeros((400, 20), int), rng)
    N, _ = run_kmc(20, R, 6.0, warm, rng)
    large[R] = (N.mean() / 120, N.std(ddof=1) / np.sqrt(400) / 120)
J6_20 = solve_ring(rings[6], 20.0, 20.0)[0] / 6
assert abs(large[20.0][0] / J6_20 - 1) < 0.05
j20_limit = counting_limit(20)[0] / 20
noise = np.hypot(large[20.0][1], large[100.0][1])
assert (abs(large[100.0][0] - j20_limit)
        < abs(large[20.0][0] - j20_limit) + 3 * noise)

# ---------- size of neglected effects ----------
to_nm_min = k_des * layer_nm / 2 * 60          # from J/M in units of k_des
k_des_low = arrhenius(nu_des, E_des - 0.05)
J_low = solve_ring(ring, k_row / k_des_low, k_cross / k_des_low,
                   k_ads / k_des_low)[0] * k_des_low / k_des
wavenumber = 1000.0                            # rough barrier frequency, cm^-1
wigner = 1 + (sc.h * sc.c * wavenumber * 100 / (sc.k * temperature)) ** 2 / 24
J_tunnel = solve_ring(ring, R_row * wigner, R_cross * wigner)[0]
h2_return = 1e-6 * hits_per_dimer(2.016)       # rough H2 sticking, same pressure
h2_leave = 2 * J_true / 5 * k_des
adatom_hops = arrhenius(nu_hop, 0.7) / (J_true / 5 * k_des)

# ---------- printed numbers ----------
print(f"T = {temperature:.0f} K, gas {gas_temperature:.0f} K, kT = {kT:.5f} eV")
print(f"SiH4 pressure = {pressure_torr*1e3:.1f} mTorr, sticking = {sticking:.0e}")
print(f"barriers des, row, cross = {E_des}, {E_row}, {E_cross} eV")
print(f"pairing energy = {E_pair} eV, b = {b:.5f}")
print(f"prefactors des, hop = {nu_des:.0e}, {nu_hop:.0e} 1/s")
print(f"lattice constant = {lattice_nm} nm, layer = {layer_nm:.5f} nm")
print(f"k_des = {k_des:.4f} 1/s, k_ads = {k_ads:.4f} 1/s, a = {a:.4f}")
print(f"k_row = {k_row:.2f} 1/s, k_cross = {k_cross:.1f} 1/s")
print(f"R_row = {R_row:.1f}, R_cross = {R_cross:.0f}, b*R_row = {b*R_row:.2f}")
print("M=5, both hop classes at R: J/M in k_des, F")
for R in (1, 10, 100, 1000, 10000):
    J, V = solve_ring(ring, R, R)[:2]
    print(f"  R = {R:5d}: {J/5:.6f}, {V/J:.5f}")
print(f"  limit    : {J0/5:.6f}, {V0/J0:.5f}")
print(f"  unslowed : {J_true/5:.6f}, {F_true:.5f}")
print(f"M=5 slopes in 1/R: J1/J0 = {J1/J0:.4f}, V1/V0 = {V1/V0:.4f}")
print(f"remainder ratio on doubling R = {remainder_ratio:.4f}")
for M in (3, 4):
    print(f"M={M}: J1/J0 = {first_corrections(rings[M])[0]/fast_limit(rings[M])[0]:.4f}")
for M in (4, 5, 6):
    Jt = solve_ring(rings[M], R_row, R_cross)[0]
    Jc = capped(100.0, rings[M])[0]
    print(f"M={M}: unslowed J/M = {Jt/M:.6f} k_des, R=100 error = {100*(Jc/Jt-1):.3f} %")
print(f"ideal J/M: M=20 {j20_limit:.6f}, infinite {j_ideal:.6f} k_des")
print(f"ideal infinite row: z = {z:.5f}, q = {q:.5f}")
print(f"M=4 limit bias: common factor {100*bias_good:.5f} %, one-way {100*bias_bad:.2f} %")
print(f"2% rule, M=5: R = {R_ok:.1f}, worst error = {100*max(abs(J_ok/J_true-1), abs(V_ok/J_ok/F_true-1)):.3f} %")
print(f"slowing row, cross = {max(1, R_row/R_ok):.2f}, {R_cross/R_ok:.1f} times")
print(f"events per Si: unslowed {events_true:.1f}, slowed {events_ok:.1f}")
print(f"event saving = {events_true/events_ok:.2f} times")
print(f"KMC M=5 R=20, {replicas} runs of {duration/k_des:.2f} s")
print(f"  mean N: KMC {mean_kmc:.4f}, master equation {Jk*duration:.4f}")
print(f"  var N : KMC {var_kmc:.4f}, master equation {var_exact:.4f}")
for R in large:
    print(f"KMC M=20 R={R:.0f}: J/M = {large[R][0]:.5f} +- {large[R][1]:.5f} k_des")
print(f"master equation M=6 R=20: J/M = {J6_20:.5f} k_des")
print(f"growth M=5: unslowed {J_true/5*to_nm_min:.5f}, slowed {J_ok/5*to_nm_min:.5f} nm/min")
print(f"hydrogen coverage, unslowed M=5 = {pi_true @ ring.n / 10:.4f}")
print(f"E_des lower by 0.05 eV: growth changes {100*(J_low/J_true-1):.2f} %")
print(f"tunnelling at {wavenumber:.0f} cm^-1: hops x {wigner:.4f}, growth {100*(J_tunnel/J_true-1):+.4f} %")
print(f"H2 return/leave, upper bound (all sites bare) at sticking 1e-6 = {h2_return/h2_leave:.4f}")
print(f"Si adatom hops (0.7 eV) per deposition per dimer = {adatom_hops:.2e}")
print("success")
```

Output:

```
T = 800 K, gas 300 K, kT = 0.06894 eV
SiH4 pressure = 1.0 mTorr, sticking = 1e-04
barriers des, row, cross = 2.5, 1.7, 1.4 eV
pairing energy = 0.25 eV, b = 0.02661
prefactors des, hop = 1e+15, 1e+13 1/s
lattice constant = 0.543 nm, layer = 0.13575 nm
k_des = 0.1781 1/s, k_ads = 0.1055 1/s, a = 0.5924
k_row = 195.20 1/s, k_cross = 15149.1 1/s
R_row = 1095.9, R_cross = 85054, b*R_row = 29.16
M=5, both hop classes at R: J/M in k_des, F
  R =     1: 0.124742, 0.54782
  R =    10: 0.136167, 0.47207
  R =   100: 0.155694, 0.42783
  R =  1000: 0.161439, 0.43601
  R = 10000: 0.162127, 0.43757
  limit    : 0.162205, 0.43775
  unslowed : 0.161535, 0.43631
M=5 slopes in 1/R: J1/J0 = -4.8176, V1/V0 = -9.0391
remainder ratio on doubling R = 3.9951
M=3: J1/J0 = 0.0964
M=4: J1/J0 = -3.0799
M=4: unslowed J/M = 0.157661 k_des, R=100 error = -2.566 %
M=5: unslowed J/M = 0.161535 k_des, R=100 error = -3.616 %
M=6: unslowed J/M = 0.162293 k_des, R=100 error = -4.138 %
ideal J/M: M=20 0.162416, infinite 0.164083 k_des
ideal infinite row: z = 0.79953, q = 1.90011
M=4 limit bias: common factor 0.00031 %, one-way 25.06 %
2% rule, M=5: R = 219.6, worst error = 1.603 %
slowing row, cross = 4.99, 387.3 times
events per Si: unslowed 48224.1, slowed 321.0
event saving = 150.22 times
KMC M=5 R=20, 6000 runs of 112.29 s
  mean N: KMC 14.2797, master equation 14.2609
  var N : KMC 6.4769, master equation 6.4924
KMC M=20 R=20: J/M = 0.13979 +- 0.00119 k_des
KMC M=20 R=100: J/M = 0.15340 +- 0.00117 k_des
master equation M=6 R=20: J/M = 0.14226 k_des
growth M=5: unslowed 0.11717, slowed 0.11529 nm/min
hydrogen coverage, unslowed M=5 = 0.4210
E_des lower by 0.05 eV: growth changes 31.73 %
tunnelling at 1000 cm^-1: hops x 1.1348, growth +0.0486 %
H2 return/leave, upper bound (all sites bare) at sticking 1e-6 = 0.0732
Si adatom hops (0.7 eV) per deposition per dimer = 1.35e+10
success
```
